# Separating Mosaic Tilt from Lateral Coherence in GaN Transverse X-ray Scans

## Definitions and conventions

A GaN film has its $c$ axis along the surface normal $z$. Its symmetric reflections $000l$, $l=2,4,6$, have scattering vectors of length $Q=2\pi l/c$, where $c$ is the lattice parameter. In a transverse scan the film is rocked by an angle $\omega$ while the length of the scattering vector is held fixed. In the frame of the film

$$\mathbf q=Q(\sin\omega,\cos\omega),\qquad q_x\simeq Q\omega .$$

The vertical component changes only at second order, by $-Q\omega^2/2$. An analyser is assumed to select the vertical component.

The width is the integral breadth $B$: area divided by peak height, in radians, after subtraction of background. In reciprocal space it is $y=QB$. The algebra uses atomic units, so a photon of energy $E$ has wave number $k=E/c_{\rm light}$, and $Q=2k\sin\theta$. Numbers are given in nm and arcsec.

Two causes of broadening are to be separated:

- The lateral coherence function $C(x)$, with $C(0)=1$, defines the coherence length $L=\int C(x)\,dx$.
- The distribution $p(\varepsilon)$ of block tilts has integral breadth $\alpha$.

Scattering is kinematical, different blocks add incoherently, and tilts are small and independent of block size.

## The naive scheme and its error

A block of width $D$ has lateral amplitude $\int_{-D/2}^{D/2}e^{-iqx}dx=2\sin(qD/2)/q$. Its intensity has peak $D^2$ and, by Parseval's theorem, area $2\pi D$. Its breadth $2\pi/D$ does not depend on $Q$. A tilt $\varepsilon$ moves its peak by $Q\varepsilon$, which does grow with $Q$. This suggests plotting $y$ against $Q$ and drawing a line,

$$y=a+\alpha Q,\qquad a=2\pi/L .$$

Consider $L=500$ nm and $\alpha=200$ arcsec, with a Lorentzian size profile and a Gaussian tilt distribution. The calculation sets $c=0.5185$ nm, a model input whose last digits are not meant as a measurement, so $Q=4\pi/0.5185=24.236$ nm$^{-1}$ for 0002. The noiseless breadths are

| reflection | $Q$ (nm$^{-1}$) | $y$ (nm$^{-1}$) |
|---|---:|---:|
| 0002 | 24.236 | 0.032041 |
| 0004 | 48.472 | 0.055281 |
| 0006 | 72.708 | 0.078690 |

The line through the outer points has slope

$$\frac{0.078690-0.032041}{72.708-24.236}=9.624\times10^{-4},$$

or 198.5 arcsec. Its intercept is $0.032041-24.236(9.624\times10^{-4})=0.00872$ nm$^{-1}$, which gives $L\simeq721$ nm. A fit to all three points gives 720 nm and 198 arcsec. The tilt is nearly right, but the coherence length is 44% above its true value.

Adding squares instead, $y^2=a^2+\alpha^2Q^2$, gives 325 nm and 218 arcsec: now $L$ is 35% too short. The fault lies in assuming how the breadths combine.

## Deriving the combination rule

The block intensity is the Fourier transform of $(D-|x|)_+$, where the subscript means that negative values are replaced by zero. Shifting $q$ by $Q\varepsilon$ multiplies this function by $e^{iQ\varepsilon x}$. Averaging over blocks and tilts therefore gives

$$I(q)\propto\int C(x)\Phi(Qx)e^{-iqx}dx,\qquad
\Phi(t)=\int p(\varepsilon)e^{i\varepsilon t}d\varepsilon,$$

$$C(x)=\frac{\langle(D-|x|)_+\rangle}{\langle D\rangle},\qquad
L=\frac{\langle D^2\rangle}{\langle D\rangle}.$$

The last result follows from $\int(D-|x|)_+dx=D^2$. Thus $L$ is not the mean block width. Here $D$ is measured along $x$, so for round columns, with the intensity integrated over the component of $\mathbf q$ normal to the scattering plane, it is a chord, not the diameter. For exponentially distributed widths of mean $m$, $C=e^{-|x|/m}$ and $L=2m$; here $m=250$ nm.

The area of the Fourier integral over $q$ is $2\pi C(0)\Phi(0)=2\pi$. For the positive functions used below, its peak is at $q=0$. Hence

$$y=\frac{2\pi}{\int C(x)\Phi(Qx)\,dx}.$$

A Lorentzian of breadth $B_L$ contributes $e^{-B_L|x|/\pi}$, and a Gaussian of breadth $B_G$ contributes $e^{-B_G^2x^2/4\pi}$; each integrates to $2\pi$ over its breadth. Multiplying two Lorentzian factors adds their breadths. Multiplying two Gaussian factors adds their squared breadths. These are the two simple rules, each with its condition.

For one factor of each kind, put $p_1=B_L/\pi$, $s_1=B_G^2/4\pi$ and $\zeta=p_1/(2\sqrt{s_1})=B_L/(\sqrt\pi B_G)$. Completing the square,

$$s_1x^2+p_1x=s_1\left(x+\frac{p_1}{2s_1}\right)^2-\zeta^2,$$

and substituting $u=\sqrt{s_1}\,x+\zeta$ gives

$$2\int_0^\infty e^{-p_1x-s_1x^2}dx
=\frac{2e^{\zeta^2}}{\sqrt{s_1}}\int_\zeta^\infty e^{-u^2}du
=\frac{2\pi}{B_G}\,\mathrm{erfcx}(\zeta),$$

where $\mathrm{erfcx}(\zeta)=e^{\zeta^2}\mathrm{erfc}(\zeta)$. Therefore

$$y=B_G\,r(\zeta),\qquad r(\zeta)=\frac1{\mathrm{erfcx}(\zeta)} .$$

In the example $B_L=a=0.012566$ nm$^{-1}$ and, for 0002, $B_G=\alpha Q=0.023500$ nm$^{-1}$. Then $\zeta=0.302$, $r=1.363$ and $y=0.0320$ nm$^{-1}$.

When tilt dominates, $\mathrm{erfcx}(\zeta)=1-2\zeta/\sqrt\pi+\cdots$ gives $y\simeq\alpha Q+2a/\pi$. This is a straight line with the right slope, but its intercept implies a length $\pi L/2$. When size dominates, $y\to a$. A straight plot therefore does not establish the linear rule.

Sharp-edged blocks also restrict the size profile. Their $C(x)$ is an average of convex functions for $x>0$, hence convex, whereas a Gaussian is concave near zero. A Gaussian size profile is thus a soft-edge model.

## What the two simple fits still tell us

The opposite errors are a general property of the four shape pairings. For noiseless data at two or more distinct $Q$, and any positive weights,

$$L_{\rm quad}\le L\le L_{\rm lin},\qquad
\alpha_{\rm lin}\le\alpha\le\alpha_{\rm quad}.$$

The proof needs $y$ to be convex in $Q$ and $y^2$ to be concave in $Q^2$.

**Convexity.** Define $\lambda(x)=e^{-x^2/2}/\int_x^\infty e^{-t^2/2}dt$. Setting $t=\sqrt2u$ gives $r(\zeta)=\sqrt{\pi/2}\,\lambda(\sqrt2\zeta)$. Differentiation gives $\lambda'=\lambda(\lambda-x)$. A standard normal variable restricted to values above $x$ has mean $\lambda$ and, by integration by parts, second moment $1+x\lambda$. Its variance is $1+x\lambda-\lambda^2=1-\lambda'$. Hence $\lambda>x$ and $0<\lambda'<1$.

For large $x$ the excess $t$ above $x$ has density proportional to $e^{-xt-t^2/2}$. Since $1-t^2/2\le e^{-t^2/2}\le1$, its mean square is at most $(2/x^3)/(1/x-1/x^3)=2/(x^2-1)$. The variance vanishes, so $\lambda'\to1$. Two more derivatives give

$$\lambda''=\lambda'(2\lambda-x)-\lambda,\qquad
\lambda'''=\lambda''(2\lambda-x)+2\lambda'(\lambda'-1).$$

If $\lambda''\le0$ at some point, then $\lambda'''<0$ there. From then on $\lambda''$ is negative, since returning to zero would require $\lambda'''\ge0$. Thus $\lambda'$ would decrease from a value below 1 and could not approach 1. So $\lambda''>0$, and $r$ is convex.

For Gaussian size and Lorentzian tilt, $y=a\,r(\alpha Q/\sqrt\pi a)$ is convex at once. For the reverse pairing, $y=\alpha Q\,r(\beta/Q)$ with $\beta=a/(\sqrt\pi\alpha)$, and direct differentiation gives $y''=\alpha\beta^2r''/Q^3>0$.

**Concavity of the square.** By the same differentiation, with $Q^2$ and $\zeta^2$ as variables, it suffices that $r^2$ be concave in $\zeta^2=x^2/2$. Its slope is proportional to $\lambda\lambda'/x$. With $d=\lambda-x>0$, the logarithmic derivative of that slope is

$$\frac{\lambda'}\lambda+\frac{\lambda''}{\lambda'}-\frac1x
=3d+x-\frac1d-\frac1x .$$

This is negative if $3d^2+(x-1/x)d-1<0$, that is, if $d$ lies below the positive root $h(x)$ of the quadratic. Inserting $d=1/x$ gives $2/x^2>0$, so $h<1/x$.

The true $d$ obeys $d'=\lambda'-1=d^2+xd-1$. Define $g=h^2+xh-1-h'$. The root equation gives $h^2+xh-1=h/x-2h^2$, and its derivative gives

$$h'=-\frac{(1+1/x^2)h^2}{3h^2+1}.$$

Consequently

$$\frac{(3h^2+1)g}{h}=\frac1x+\frac h{x^2}+\frac{3h^2}x-h-6h^3
=6h^2\left(\frac1x-h\right)>0,$$

where the root equation divided by $x$ was used to replace $1/x+h/x^2$ by $h+3h^2/x$.

The difference $\Delta=d-h$ satisfies $\Delta'=(d+h+x)\Delta+g$. If $\Delta$ were ever nonnegative, it would become positive and then grow at least as fast as $e^{x^2/2}$. But $\lambda d=\lambda'<1$ and $\lambda>x$ imply $d<1/x$. This contradiction proves $d<h$.

**From curvature to the bracket.** For two Lorentzians, $y$ is linear and $y^2=a^2+2a\alpha Q+\alpha^2Q^2$ is concave in $Q^2$. For two Gaussians, $y^2$ is linear and $y''=a^2\alpha^2/y^3>0$. All four pairings thus have the required curvature. They also share the limits $y(0)=a$ and $y/Q\to\alpha$ at large $Q$.

Weighted least-squares residuals are orthogonal to 1 and to the abscissa. They cannot keep one sign, nor change sign just once at $u_0$, since their weighted sum with $u-u_0$ would then be nonzero. A line and a strictly curved function therefore cross twice, and the fit is a chord. With two data points this is immediate.

The extension of a chord to zero lies below a convex curve, and its slope is below the limiting slope. Hence the linear intercept is at most $a$ and its slope at most $\alpha$. For the concave square both inequalities reverse, giving the bracket. It is proved for these four pairings only. For sharp-edged blocks of equal width 500 nm with a Gaussian tilt of 50 arcsec, the quadrature fit gives about 506 nm, slightly above the true $L$.

For Lorentzian size and Gaussian tilt, $y-\alpha Q$ is convex and falls towards $2a/\pi$. Its chord has a negative slope, so its intercept exceeds $2a/\pi$. This gives the further bound $L_{\rm lin}\le\pi L/2$, or 785 nm here. The fitted 720 nm is already near this ceiling.

## The repaired algorithm

1. Fit each scan with a Voigt profile and a constant background. Retain the total breadth and its Lorentzian and Gaussian parts.
2. Form $y_j=Q_jB_j$. Fit both simple rules, minimizing relative residuals of $y$ or of $y^2$.
3. Examine how the parts scale in angle. A Lorentzian part varying as $1/Q$ with a constant Gaussian part is consistent with Lorentzian size and Gaussian tilt. The reverse scaling suggests the reverse pairing.
4. For the first pairing, find $a$ and $\alpha$ by minimizing

$$\sum_j\left[\ln\frac{\alpha Q_j}{\mathrm{erfcx}(a/\sqrt\pi\alpha Q_j)}-\ln y_j\right]^2 .$$

For the reverse pairing exchange $a$ and $\alpha Q_j$. If one component is absent throughout, use the corresponding simple rule. If size and tilt each contain both shapes, two parameters are insufficient and this selection does not apply.

The scaling in step 3 does not prove that the size profile is Lorentzian. When tilt dominates, only small $x$ matters, and there any sharp-edged blocks have $C\simeq1-|x|/\langle D\rangle$. Comparison with the Lorentzian factor $e^{-2|x|/L}\simeq1-2|x|/L$ shows that the fitted length then tends to $2\langle D\rangle$. This equals $L$ for exponentially distributed widths, but is twice $L$ for blocks of equal width; for equal blocks of 500 nm and a Gaussian tilt of 200 arcsec the mixed rule already returns about 820 nm. Agreement of the fitted length with the coherence length is therefore assured only if the assumed size profile is right.

The noiseless fits for the example's $L$ and $\alpha$, as length in nm / tilt in arcsec, are

| size, tilt | linear | quadrature |
|---|---:|---:|
| Lorentz, Lorentz | 500 / 200 | 258 / 228 |
| Gauss, Gauss | 1474 / 190 | 500 / 200 |
| Lorentz, Gauss | 720 / 198 | 325 / 218 |
| Gauss, Lorentz | 708 / 183 | 331 / 203 |

In this example, where tilt is the larger part of every breadth, length suffers much more than tilt. This is not general. For two Gaussians with $\alpha Q\ll a$, the slope of $y$ is only about $\alpha^2Q/a$, far below $\alpha$, while the intercept stays near $a$; the linear rule then spoils the tilt instead.

For noisy data, scans of the Lorentz–Gauss case were built from the block sum, with a peak of 10,000 counts, a background of 10 counts, a range of $\pm1200$ arcsec and steps of 10 arcsec. Over 100 Poisson realizations the breadths scatter by about 0.2%. The largest misfit of the linear rule to noiseless data is 0.10%, against 0.94% for quadrature. At this noise level, three breadths reject quadrature but do not expose the wrong linear rule.

The profile shapes do expose it. The mean Lorentzian parts are 106.7, 53.5 and 35.7 arcsec, close to the ratio $1:1/2:1/3$, while the mean Gaussian parts lie within 0.3 arcsec of 200. The mixed rule then gives a mean of 499.5 nm with a single-run standard deviation of 7.0 nm, and $199.9\pm0.7$ arcsec. The linear rule gives $719\pm11$ nm: its small scatter says nothing about its bias.

The definition of width must also be kept throughout. A Lorentzian has full width at half maximum $2a/\pi$. Inserting that width in $L=0.9(2\pi)/\mathrm{FWHM}$ gives $0.9(\pi/2)L=707$ nm, even with no tilt. For this profile the formula does not return the $L$ defined here, although for blocks of equal width it nearly does.

## Real films and instruments

The inputs are rough typical values for GaN grown on a foreign substrate: coherence lengths of some hundreds of nm and tilts of a few hundred arcsec or less. The result, 500 nm (5000 angstrom) and 200 arcsec (0.970 mrad), lies in that regime by choice. One assumption open to doubt is that of separate, rigid blocks. A screw dislocation of Burgers vector $b=c$ has displacement $u_z=b\phi/2\pi$ and lattice-plane slope $b/2\pi r$. For density $N$, averaging one slope component over directions gives

$$\langle s^2\rangle=N\int_{r_0}^{R_0}\frac{b^2}{8\pi^2r^2}2\pi r\,dr
=\frac{Nb^2}{4\pi}\ln\frac{R_0}{r_0}.$$

With $N=10^8$ cm$^{-2}$ and cutoffs of 1 and 1000 nm, a Gaussian with this variance would have breadth $\sqrt{2\pi\langle s^2\rangle}$, or 199 arcsec. This is not the breadth of the actual peak. The slopes are not Gaussian: small, steep regions near the cores raise the variance but feed mainly the tails, so the integral breadth is considerably smaller. The closeness to 200 arcsec is therefore no explanation of the fitted tilt. Strain fields can still supply an appreciable part of it, by an amount that depends on the density and arrangement of the dislocations, so $\alpha$ alone does not prove a mosaic of rotated blocks. Nor need the strain contribution to $y$ be exactly proportional to $Q$, so it can shift the fitted $L$ as well.

Wafer bow mimics a size contribution to the total breadth, though not its Lorentzian shape. A beam of width $w$ covers a length $w/\sin\theta$, over which a wafer of radius $R$ turns by $w/(R\sin\theta)$. Multiplication by $Q=2k\sin\theta$ gives a breadth $2kw/R$, constant in $Q$ just like $a$. For a photon energy of 8050 eV, $k=40.8$ nm$^{-1}$; with $w=1$ mm and $R=10$ m the added breadth is 0.0082 nm$^{-1}$, and the mixed fit returns 453 nm and 198 arcsec. A narrower beam reduces the added breadth in proportion to $w$. A Gaussian resolution of 12 arcsec in $\omega$, the same for every reflection, acts as tilt: it gives $\sqrt{200^2+12^2}=200.4$ arcsec and leaves $L$ unchanged.

Without an analyser, the detector integrates along $(-\sin\theta,\cos\theta)$, so vertical width enters the scan multiplied by $\tan\theta$. This factor rises faster than $Q$, steepening the plot and lowering its intercept. A 2000 nm film then gives an apparent 524 nm and 206 arcsec; a Gaussian vertical strain distribution of breadth $10^{-4}$, taken separately, gives 533 nm and 204 arcsec. With the analyser in place, the neglected vertical shift for the 2000 nm film at an angle of one 0006 breadth is 1.4% of the thickness breadth. It grows as the square of the angle and reaches 39% at 1200 arcsec, so it is small near the peak but can weaken the far tails. The kinematical assumption also limits the thickness. For a 2000 nm film a rough estimate puts the kinematical peak reflectivity of 0002 near 0.3, so secondary extinction can flatten that peak and widen it by several per cent, far more than the counting noise; none of the numbers above include this. The numerical output below gives the remaining digits.

## Computed values

```
rough c axis 0.5185 nm; photon energy 8050 eV
wavelength 0.15402 nm; k 40.795 1/nm
true L 500 nm = 5000 angstrom
true tilt 200 arcsec = 0.9696 mrad
size breadth 0.012566 1/nm; mean block 250 nm
Lorentzian size, Gaussian tilt, noiseless breadths:
0002: Q 24.236 1/nm, theta 17.28 deg
  tilt part 0.023500, y 0.032041 1/nm
  angular breadth 272.69 arcsec
0004: Q 48.472 1/nm, theta 36.45 deg
  tilt part 0.047000, y 0.055281 1/nm
  angular breadth 235.24 arcsec
0006: Q 72.708 1/nm, theta 63.02 deg
  tilt part 0.070500, y 0.078690 1/nm
  angular breadth 223.23 arcsec
Fits to noiseless data (first letter size, second tilt):
LL linear: L 500.0 nm, tilt 200.00 arcsec
LL quadrature: L 258.0 nm, tilt 227.64 arcsec
GG linear: L 1474.4 nm, tilt 190.15 arcsec
GG quadrature: L 500.0 nm, tilt 200.00 arcsec
LG linear: L 719.7 nm, tilt 198.32 arcsec
LG quadrature: L 324.7 nm, tilt 218.00 arcsec
GL linear: L 708.4 nm, tilt 182.91 arcsec
GL quadrature: L 331.2 nm, tilt 202.75 arcsec
LG largest misfit: linear 0.096 %, quad 0.936 %
0.9 factor with Lorentzian FWHM: L 706.9 nm
noise: 100 runs, peak 10000, floor 10 counts
scan +/-1200 arcsec, step 10 arcsec
0002 mean breadth 272.71 arcsec, scatter 0.21 %
  Lorentz part 106.74, Gauss 200.18 arcsec
0004 mean breadth 235.28 arcsec, scatter 0.23 %
  Lorentz part 53.45, Gauss 200.05 arcsec
0006 mean breadth 223.17 arcsec, scatter 0.21 %
  Lorentz part 35.73, Gauss 199.88 arcsec
noisy mean, linear: L 718.8 nm, tilt 198.25 arcsec
  standard deviation: L 10.9 nm, tilt 0.72 arcsec
noisy mean, quadrature: L 324.5 nm, tilt 217.96 arcsec
  standard deviation: L 2.6 nm, tilt 0.48 arcsec
noisy mean, mixed: L 499.5 nm, tilt 199.94 arcsec
  standard deviation: L 7.0 nm, tilt 0.68 arcsec
Neglected effects, fitted by the mixed rule:
resolution 12 arcsec: L 500.0 nm, tilt 200.36 arcsec
bow 10 m, beam 1 mm: L 453.2 nm, tilt 198.05 arcsec
open detector, film 2000 nm: L 523.8 nm, tilt 206.27 arcsec
open detector, strain 1e-04: L 532.9 nm, tilt 204.42 arcsec
bow breadth 0.008159 1/nm
0006 scan sag / thickness breadth 0.0136
screws 1e+08 cm^-2, cutoffs 1, 1000 nm
  Gaussian-equivalent slope breadth 198.8 arcsec
```
